Magnetic Flux for Breaking Time-Reversal Symmetry in a Ballistic GaAs Dot

**Question.** A ballistic GaAs dot about a micron across is placed in a weak perpendicular magnetic field. How much flux breaks time-reversal symmetry when the dot is closed, and how does that flux change when leads with N ideal channels are opened?

**Answer.** The estimate compares two rates: the rate at which the field dephases a path against its time-reversed partner, and a rate set by the dot itself. In a closed dot the second rate is set by the level spacing, through the time needed to resolve single levels. In an open dot it is set by escape.

The electrons are taken as independent and phase coherent, with effective mass m and Fermi wavenumber k. Their classical motion is chaotic and the field hardly bends it. The flux quantum is Φ0 = h/e, the dot area is A, and Φ = BA. N counts the orbital channels of both leads together, per spin.

**Dephasing by random area**

A path that sweeps the directed area a = ½∫(x dy − y dx) acquires, up to a sign fixed by the charge, the magnetic phase

θ = 2πBa/Φ0.

The reversed path sweeps −a and acquires −θ. The product of one amplitude with the conjugate of the other therefore carries exp(2iθ).

Take a disc of radius R whose rough walls re-emit electrons with the cosine law. The angle φ from the inward normal then has probability density ½cos φ between −π/2 and π/2. A chord and the two radii to its ends form an isosceles triangle with apex angle π − 2φ, so the chord has

area a₁ = ½R² sin 2φ, length ℓ = 2R cos φ.

The mean area vanishes because φ and −φ are equally likely. With s = sin φ, so that ds = cos φ dφ,

⟨a₁²⟩ = (R⁴/4) ∫ ½cos φ · 4 sin²φ cos²φ dφ
= (R⁴/2) ∫₋₁¹ s²(1 − s²) ds
= (R⁴/2)(4/15) = 2R⁴/15.

The mean length is ⟨ℓ⟩ = R∫cos²φ dφ = πR/2. At speed v there are 2v/(πR) chords per unit time. Successive chords are independent, so their variances add, and at long times

⟨a²⟩ = Dt, D = (2R⁴/15)·2v/(πR) = 4vR³/(15π).

This gives D/(vR³) = 0.0849. Direct sampling of random chord sequences gave 0.0855.

After many chords a is nearly Gaussian, and a Gaussian variable of zero mean obeys ⟨exp(2iθ)⟩ = exp(−2⟨θ²⟩). Hence

⟨exp(2iθ)⟩ = exp(−γt), γ = 8π²(B/Φ0)²D.

For another chaotic shape, dimensional analysis gives D = κvA^{3/2}, where κ is a pure number. The rough disc has κ = 4/(15π^{5/2}) = 0.0152. Chaos or roughness matters here: in a disc with mirror walls every chord of a given path has the same directed area, so a grows in proportion to t and this diffusion law fails.

**The clock of the closed dot**

In two dimensions the number of states per spin below energy E is Ak²/(4π) = AmE/(2πħ²), to leading order in size. The level spacing Δ and the time needed to resolve it are

Δ = 2πħ²/(mA), t_H = h/Δ = mA/ħ.

The strength of symmetry breaking is measured by x = γt_H. Inserting D = κvA^{3/2}, v = ħk/m and B = Φ/A,

x = 8π² [Φ²/(A²Φ0²)] · κ(ħk/m)A^{3/2} · mA/ħ
= 8π²κ k√A (Φ/Φ0)².

For the rough disc √A = √π R, and this becomes

x = (32/15) kR (Φ/Φ0)².

To see why x of order one matters for the levels, let V be the perturbation linear in the field. Classically its size is ħ dθ/dt. Its time correlation function in state m is C(t) = Σₙ|Vₘₙ|² exp[i(Eₘ − Eₙ)t/ħ]. Integration over all t turns each exponential into 2πħδ(Eₘ − Eₙ), and smoothing over levels of density 1/Δ gives

∫C dt = 2πħV_rms²/Δ.

The classical value is ∫C dt = ħ²(2πB/Φ0)²D, because the integrated correlation of da/dt equals D. Equating the two and dividing by Δ²,

V_rms²/Δ² = 2πħ(B/Φ0)²D/Δ = (B/Φ0)²D t_H = x/(8π²).

Thus x = 1 means V_rms = 0.11Δ: the field couples neighbouring levels with a strength that is a noticeable fraction of their spacing.

This link was tested in a different billiard, bounded by four mirror walls that bulge inward. Ray tracing gave κ = 0.0106. Matrix elements between its quantum levels 71 to 170, up to four levels apart, gave κ = 0.0132. The quantum value is 24% higher, and its sampling error is about 0.001. Shifting the lattice, or making its step about 30% smaller, moves it between 0.013 and 0.014, that is, 24 to 34% above the ray value. The coarse lattice therefore does not explain the excess; fluctuating elements and finite-wavelength wall corrections are possible causes and were not separated. Since the flux varies as κ^{−1/2}, the discrepancy amounts to about 10 to 15% in flux.

The number of order one can be found from random matrices. Let H = S + iαK, with S real symmetric, K real antisymmetric, and off-diagonal elements of unit variance. For M levels the spacing at the band centre is π/√M, so V_rms/Δ = α√M/π and

x = 8π²·α²M/π² = 8Mα².

A useful statistic is the ratio of the smaller to the larger of two adjacent spacings. In the numerical sample its mean rose from 0.532 without a field to 0.604 with the symmetry fully broken. It was halfway at x_c = 1.89, a value uncertain by about 20% because of sampling and finite matrix size; the flux, which varies as √x_c, is uncertain by half as much. The true midpoint is probably lower, since the sampled end value 0.604 lies above the known large-matrix value 0.600. The change is gradual: about one tenth complete at x = 0.25 and roughly nine tenths at x = 8. The closed-dot flux is therefore

Φ_closed = √x_c Φ₁, Φ₁ = Φ0 √[15/(32kR)],

where Φ₁ is the flux at x = 1. The value of x_c depends strongly on the statistic chosen. In the same kind of random matrices, the share of spacing ratios below 0.1 is halfway near x = 0.3, while the variance of the number of levels in a window of four mean spacings is halfway only near x = 6 to 7. These choices would put the closed-dot flux at about 0.4 and 1.8 to 1.9 times the value used here.

**Opening N channels**

Each ideal channel takes a lead width π/k. A wall collision then leads to escape with probability (Nπ/k)/(2πR) = N/(2kR). Multiplying by the collision rate 2v/(πR) gives the escape rate

Nv/(πkR²) = Nħ/(mA) = N/t_H.

Consider reflection back into the incoming channel. A path and its reverse then both contribute to the same amplitude. Without their interference the probability is 1/N. The interference adds the same amount, reduced by the magnetic decay averaged over escape times. Relative to 1/N, the excess is

E = ∫₀^∞ (N/t_H) exp(−Nt/t_H) exp(−xt/t_H) dt = N/(N + x).

This holds to leading order for N ≫ 1, when electrons leave well before t_H. The excess is halved at x = N. Because x is proportional to Φ², with the dot and its density held fixed,

Φ_open = √N Φ₁,
Φ_open/Φ_closed = √(N/x_c).

The √N law comes from setting a quadratic dephasing rate equal to a linear escape rate. The prefactor of the ratio Φ_open/Φ_closed depends on how the closed-dot crossover is defined. The formula should not be continued to N → 0, where individual levels are resolved and the closed-dot criterion takes over.

Random scattering matrices with ideal channels test the law without using classical paths. The quantity followed was the correlation between the amplitude from channel i to j and that from j to i, normalized to one at zero field. It was computed at x = N/2 and x = 2N. Interpolation in log x between these points puts the fall to one half at x = 4.6, 8.0 and 16.9 for N = 4, 8 and 16. The corresponding exponent of flux against N is 0.47, against 0.5 at large N. Sampling error and corrections of relative order 1/N are plausible sources of the difference; they were not separated.

The excess also fixes the conductance. Let each of the other N − 1 outgoing channels have probability p, and the incoming one (1 + E)p. Conservation of probability requires (N − 1)p + (1 + E)p = 1, so p = 1/(N + E). With N₁ and N₂ channels in the two leads, the mean conductance for both spins is

G = (2e²/h) N₁N₂/(N + E).

At zero field E = 1. For N₁ = N₂ = 4 the conductance lies 2·16·(1/8 − 1/9) = 0.44 e²/h below its value at E = 0. The field removes this dip on the scale Φ_open.

**Numbers for a GaAs dot**

Take a rough-walled disc with R = 0.5 µm, electron density 3×10¹¹ cm⁻² and m = 0.067 electron masses. Then A = 0.785 µm², k = 0.137 nm⁻¹ and kR = 68.65. The level spacing is 9.1 µeV and t_H = 0.455 ns. The flux at x = 1 is

Φ₁/Φ0 = √[15/(32 × 68.65)] = 0.083,

B₁ = 0.0826 × 4.136×10⁻¹⁵ Wb / (0.785×10⁻¹² m²) = 0.44 mT.

At the midpoint of the level statistic the flux is 0.11 Φ0 and the field 0.60 mT. The symmetry is thus broken by much less than one flux quantum through the dot. During t_H an electron makes 2kR ≈ 137 wall collisions, and the random areas between them add up.

For the open dot the fields are:

- N = 4: 0.87 mT, or 1.5 times the closed midpoint field.
- N = 8: 1.23 mT, or 2.1 times.
- N = 16: 1.74 mT, or 2.9 times.

Each doubling of N raises the field by √2. For the closed dot, Φ₁ scales as (kR)^{−1/2} and B₁ as k^{−1/2}R^{−5/2}. The field is therefore much more sensitive to size than to density.

**How far a real dot departs from the model**

The chosen density, mass and size are rough typical values for gated GaAs dots. Two assumptions about the walls matter most. Smooth gates reflect more like mirrors than rough walls do, and κ then depends strongly on shape. At equal area, the ray value of κ for the billiard with inward-bulging walls raises the crossover flux by 20%. Mirror walls that bulge outward, giving the dot a convex outline, can act the other way, because an electron may circulate in one sense for many bounces and its directed area then spreads faster. For a stadium made of two half-discs of radius r joined by straight walls of length 2r, κ is about 0.05 and the closed-dot flux falls to roughly 0.6 of the rough-disc value. With straight walls of length r it falls to about 0.3, and with length r/2 to about 0.2. These factors assume that the area has time to diffuse. In an open dot electrons may leave while still circulating in one sense, and the reduction is then weaker: ray tracing at the same area and density, with random escape at the rate N/t_H, gives about 0.7, 0.4 and 0.3 for the three stadiums at N = 8, with the next digit depending on how paths are started and closed. The flux then also grows faster than √N. The fields above are therefore those of a rough disc; a smooth convex dot may need several times less when closed, and a reduction that shrinks with N when open. Gates also deplete electrons near the edge, and a radius 10% below the drawn one raises B₁ by about 30%.

A rough mobility of 10⁶ cm²/Vs gives a mean free path of 9 µm, against a mean chord of 0.79 µm. Motion across the dot is ballistic, although at N = 8 impurities may randomize an electron's direction once or twice before it escapes. These events are about 9% as frequent as wall collisions and change the rough-disc fields by only a few per cent. In a smooth convex dot they matter more, because they interrupt the long circulation. If each event fully randomizes the direction, the closed-dot factor for the stadium with straight walls of length r/2 rises from about 0.2 to nearly 0.3.

At N = 8 an electron hits the wall about 17 times before leaving, and the leads occupy 6% of the perimeter. Solving for the decay rate from the full chord distribution, without the Gaussian step, changes it by 0.9%. Corrections of relative order N/(2kR) also enter: counting whole chords and closing each path on the wall lowers the rough-disc flux by up to about 7% at N = 8 and 12% at N = 16. The estimate fails when N approaches 2kR, because electrons then leave before their area has diffused. The cyclotron radius is 73 µm, so bending is weak, and the Zeeman energy of 0.03 µeV is far below Δ. The Fermi energy is 0.7% of the band gap, so a parabolic band is adequate.

A rough dephasing time of 1 ns acts like t_H/(1 ns) = 0.45 extra channels and raises the N = 8 field by 3%. At 50 mK, kT is 4.3 µeV. This does not spoil the mean interference, since a path and its reverse have equal length at every energy, but it blurs the levels of a closed dot. The charging energy of an isolated disc with GaAs on all sides is 0.35 meV; a free surface nearby raises this value and metal gates lower it. On this scale it is far larger than Δ and controls how a closed dot conducts, so the closed-dot flux here refers to independent-electron levels. Spin–orbit coupling and other interaction effects are left out and not sized. The remaining figures are in the numerical output below.

Table of computed values

```
disc D/(v R^3): formula 0.08488, sampled 0.08546
kappa diffuse disc 0.01524
kappa specular billiard: rays 0.01060, quantum 0.01317
level ratio: x=0 0.5317, fully broken 0.6042
  x 0.25: crossover fraction 0.11
  x 0.50: crossover fraction 0.20
  x 1.00: crossover fraction 0.33
  x 2.00: crossover fraction 0.51
  x 4.00: crossover fraction 0.71
  x 8.00: crossover fraction 0.86
closed-dot midpoint x_c 1.89
N 4: x_half 4.55, x_half/N 1.14
  correlator at x=N/2, 2N: 0.692, 0.368
  backscatter excess at same x: 0.696, 0.380
N 8: x_half 7.97, x_half/N 1.00
  correlator at x=N/2, 2N: 0.666, 0.332
  backscatter excess at same x: 0.729, 0.367
N 16: x_half 16.86, x_half/N 1.05
  correlator at x=N/2, 2N: 0.683, 0.343
  backscatter excess at same x: 0.703, 0.349
fitted exponent of crossover flux in N 0.473
radius 0.50 um, area 0.7854 um2
density 3.0e+11 cm^-2, mass 0.067 m_e
kF 0.1373 nm^-1, kF R 68.65, vF 2.372e+05 m/s
Fermi energy 10.72 meV
level spacing 9.10 ueV, t_H 0.455 ns
flux quantum h/e 4.1357e-15 Wb
closed, x=1: flux 0.0826 Phi0, field 0.435 mT
closed, x=x_c: flux 0.1136 Phi0, field 0.598 mT
open N=4: flux 0.1653 Phi0, field 0.870 mT, over x_c field 1.45
open N=8: flux 0.2337 Phi0, field 1.231 mT, over x_c field 2.06
open N=16: flux 0.3305 Phi0, field 1.741 mT, over x_c field 2.91
N=8: zero-field conductance dip 0.444 e2/h (both spins)
N=8: wall hits before escape 17.2
N=8: total lead width 183 nm, share of wall 0.058
N=8: renewal/Gaussian decay rate 1.0094
N=8: cyclotron radius 73 um
N=8: Zeeman energy 0.0313 ueV (g 0.44)
mobility 1e+06 cm2/Vs: mean free path 9.0 um
dephasing time 1.0 ns: extra channels 0.45, N=8 field factor 1.028
temperature 50 mK: kT 4.31 ueV
isolated-disc charging energy 0.351 meV (permittivity 12.9)
EF over band gap 0.0071 (gap 1.5 eV)
specular/diffuse crossover flux at equal area 1.199
```
